# Enthalpic and entropic parts of the transfer coefficient

**Student:** I want to know what a Tafel slope says about activation. Take water reduction in base, $2\,\mathrm{H_2O}+2e^-\to \mathrm{H_2}+2\,\mathrm{OH^-}$, on a platinum contact film on a wafer. If I know the transfer coefficient $\alpha$ at one temperature, don't I know how the potential lowers the activation enthalpy?

**Lecturer:** You know how it lowers the activation Gibbs energy. That energy has an enthalpic and an entropic part, and the potential may act on both. Let us fix the conventions first.

- $E$ is the electrode potential and $E_{\rm eq}$ its equilibrium value. The cathodic overpotential is $\eta=E_{\rm eq}-E$, so $\eta>0$ drives the reduction.
- $j>0$ is the magnitude of the cathodic current density. The reverse current is left out, and transport and ohmic drops are taken not to contribute.
- Pressure and the composition at the surface are held fixed.
- $R$ is the gas constant and $F$ the Faraday constant. Activation quantities are per mole.

I define the transfer coefficient from the current itself:

$$\alpha=\frac{RT}{F}\left(\frac{\partial \ln j}{\partial \eta}\right)_T .$$

**Student:** The overall reaction takes two electrons. Where is the 2?

**Lecturer:** Nowhere in this definition. It compares the change of $\ln j$ with $F\eta/(RT)$, one Faraday per mole, whatever the overall electron number. Inside a logarithm, $j$ means $j$ divided by a fixed unit of current density. That unit drops out of every derivative.

## The premises about activation

**Student:** And the rate law?

**Lecturer:** An activated one:

$$j=\kappa(T)\,\exp\!\left(-\frac{\Delta G^\ddagger}{RT}\right),\qquad \Delta G^\ddagger=\Delta H^\ddagger-T\Delta S^\ddagger .$$

The kinetic factor is $\kappa(T)=\kappa_r\,(T/T_r)^m$, with constants $\kappa_r$, $T_r$ and $m$. For now it does not depend on $\eta$. The activation enthalpy and entropy are both linear in the overpotential:

$$\Delta H^\ddagger=\Delta H_0-\alpha_H F\eta,\qquad \Delta S^\ddagger=\Delta S_0+\alpha_S F\eta .$$

The four coefficients $\Delta H_0$, $\Delta S_0$, $\alpha_H$ and $\alpha_S$ do not depend on $T$ or $\eta$.

**Student:** Why a minus in one and a plus in the other?

**Lecturer:** So that a positive coefficient helps the reduction in both cases. Lowering the enthalpy lowers $\Delta G^\ddagger$, and so does raising the entropy. Mind the units: $F\eta$ is an energy per mole, so $\alpha_H$ is a pure number and $\alpha_S$ has the unit $\mathrm{K^{-1}}$.

**Student:** May you choose the two functions independently? Thermodynamics ties enthalpy to entropy.

**Lecturer:** The tie is $\Delta S^\ddagger=-(\partial\Delta G^\ddagger/\partial T)_\eta$, with activation quantities defined at constant overpotential. Insert the premises:

$$\Delta G^\ddagger=\Delta H_0-\alpha_HF\eta-T(\Delta S_0+\alpha_SF\eta).$$

Since the coefficients are constants, minus the temperature derivative is $\Delta S_0+\alpha_SF\eta$. That is the entropy we started from, so the premises are consistent.

## The transfer coefficient and the Tafel slope

**Student:** Then $\alpha$ follows by differentiation?

**Lecturer:** Yes. Collect the terms in $\eta$:

$$\Delta G^\ddagger=(\Delta H_0-T\Delta S_0)-(\alpha_H+T\alpha_S)F\eta .$$

Take the logarithm of the rate law:

$$\ln j=\ln\kappa(T)-\frac{\Delta H_0-T\Delta S_0}{RT}+\frac{(\alpha_H+T\alpha_S)F\eta}{RT}.$$

At fixed $T$ the first two terms are constants. Differentiating the third and multiplying by $RT/F$ gives

$$\boxed{\alpha=\alpha_H+T\alpha_S}$$

**Student:** So a transfer coefficient that changes with temperature does not contradict a linear Tafel plot?

**Lecturer:** It does not. At each temperature $\alpha$ is independent of $\eta$, so $\ln j$ is a straight line in $\eta$. The steepness of that line may differ from one temperature to the next.

Now define the Tafel slope as the overpotential per decade of current, $b=(\partial\eta/\partial\log_{10}j)_T$. Because $\log_{10}j=\ln j/\ln 10$,

$$\frac1b=\frac{1}{\ln 10}\left(\frac{\partial\ln j}{\partial\eta}\right)_T=\frac{\alpha F}{RT\ln 10},\qquad b=\frac{RT\ln 10}{\alpha F}.$$

We take $\alpha>0$, which makes $b$ positive.

**Student:** I would plot $b$ against $T$ and look for a line through the origin.

**Lecturer:** That tests whether $\alpha$ is constant. To separate the two parts, arrange the equation so that they appear linearly. Multiply $1/b$ by $R\ln 10/F$:

$$\boxed{\frac{R\ln 10}{F\,b}=\frac{\alpha}{T}=\frac{\alpha_H}{T}+\alpha_S}$$

Plot the left side against $1/T$. This is the Conway plot. Its slope is $\alpha_H$ and its intercept at $1/T=0$ is $\alpha_S$. The factor $\ln 10$ is 2.303.

## What the Arrhenius plot sees

**Student:** Here I object. I could measure $j$ at several temperatures, find the apparent activation enthalpy at each overpotential, and see how it falls with $F\eta$. The potential lowers the barrier by $\alpha F\eta$. Shouldn't that slope be $-\alpha$?

**Lecturer:** Let us compute it. The apparent activation enthalpy at constant overpotential is

$$A=-R\left(\frac{\partial\ln j}{\partial(1/T)}\right)_\eta .$$

Write the logarithm of the current with each power of $1/T$ separate:

$$\ln j=\ln\kappa_r+m\ln\frac{T}{T_r}-\frac{\Delta H_0}{RT}+\frac{\Delta S_0}{R}+\frac{\alpha_HF\eta}{RT}+\frac{\alpha_SF\eta}{R}.$$

Look at the last term. What happened to its temperature?

**Student:** It cancelled. The entropy came with a factor $T$, and the exponent divides by $T$.

**Lecturer:** So the derivative with respect to $1/T$ removes that term. For the power law, $\ln T=-\ln(1/T)$, so its derivative with respect to $1/T$ is $-T$. Altogether

$$A=\Delta H_0-\alpha_HF\eta+mRT .$$

Differentiate at fixed temperature:

$$\boxed{\left(\frac{\partial A}{\partial(F\eta)}\right)_T=-\alpha_H}$$

The Arrhenius analysis returns the enthalpic part, with a minus sign because a positive $\alpha_H$ lowers $A$. It equals $-\alpha$ if and only if $T\alpha_S=0$, that is, if $\alpha_S=0$.

**Student:** And the term $mRT$? It changes my activation enthalpy.

**Lecturer:** It changes the value of $A$ by the same amount at every overpotential. At fixed $T$ it therefore drops out of the slope.

## The potential-dependent prefactor

**Student:** The entropic part still speeds up the reaction. If it is missing from $A$, where did it go?

**Lecturer:** Into the Arrhenius prefactor. Define $P$ by $j=P\exp(-A/RT)$, so that $P=j\exp(A/RT)$. In the product, the terms with $\Delta H_0$ and $\alpha_H$ cancel, and $mRT/(RT)=m$ leaves a factor $e^m$:

$$P=\kappa_r\left(\frac{T}{T_r}\right)^{m}e^{m}\exp\!\left(\frac{\Delta S_0+\alpha_SF\eta}{R}\right).$$

Hence

$$\frac{R}{F}\left(\frac{\partial\ln P}{\partial\eta}\right)_T=\alpha_S .$$

The overpotential raises the current in two ways. It lowers $A$ through $\alpha_H$ and raises $P$ through $\alpha_S$, when both coefficients are positive.

**Student:** Then I can turn this around. Suppose the activation entropy ignores the potential, but the kinetic factor itself grows with $\eta$. Could you tell?

**Lecturer:** Let us see. Replace $\kappa(T)$ by $\kappa(T)\exp(\gamma F\eta/R)$, with a constant $\gamma$ that has the unit $\mathrm{K^{-1}}$. The logarithm of the current gains $\gamma F\eta/R$. This has the same form as the entropic term, so

$$\alpha=\alpha_H+T(\alpha_S+\gamma).$$

The new term has no temperature in it, so $A$ is unchanged. Two models with the same sum $\alpha_S+\gamma$, and all else equal, give the same $j$ at every $T$ and $\eta$. Currents cannot tell them apart.

**Student:** So calling the intercept an entropy is a choice of model.

**Lecturer:** It rests on the premise $\gamma=0$. Without that premise, the intercept is the potential dependence of the whole prefactor. I return to $\gamma=0$ from here on.

## Constant overpotential or constant potential?

**Student:** Another objection. My potentiostat holds $E$ against a reference electrode, not $\eta$. When I warm the cell, $E_{\rm eq}$ moves on that scale. Doesn't this spoil the Arrhenius slope?

**Lecturer:** It changes $A$, so let us find by how much. At fixed $E$ we have $\eta=E_{\rm eq}(T)-E$, and therefore

$$\left(\frac{\partial\eta}{\partial(1/T)}\right)_E=-T^2\,\frac{dE_{\rm eq}}{dT}.$$

By the chain rule, the derivative of $\ln j$ gains $\alpha F/(RT)$ times this. Multiply by $-R$:

$$A_E=A+\alpha FT\,\frac{dE_{\rm eq}}{dT}.$$

**Student:** There is the full $\alpha$, entropic part included!

**Lecturer:** In the value of $A_E$, yes. Now ask how the extra term depends on the potential at one temperature.

**Student:** $\alpha$ depends on $T$ alone, and so does $dE_{\rm eq}/dT$. So the extra term is the same at every potential.

**Lecturer:** Then it drops out of the slope:

$$\left(\frac{\partial A_E}{\partial(F\eta)}\right)_T=-\alpha_H .$$

The two ways of holding the electrode give different activation enthalpies but the same $\alpha_H$. The Tafel slope is taken at one temperature, where $d\eta=-dE$, so its magnitude is also the same on both scales.

## When the Tafel slope ignores temperature

**Student:** Every Tafel slope formula I learned has a $T$ on top. Can $b$ really be independent of temperature?

**Lecturer:** Insert $\alpha$ into $b$ and differentiate:

$$b=\frac{R\ln 10}{F}\,\frac{T}{\alpha_H+T\alpha_S},\qquad \frac{db}{dT}=\frac{R\ln10}{F}\,\frac{\alpha_H}{(\alpha_H+T\alpha_S)^2}.$$

In the numerator of the quotient rule, $(\alpha_H+T\alpha_S)-T\alpha_S$ leaves $\alpha_H$. So $b$ rises with temperature for $\alpha_H>0$ and falls for $\alpha_H<0$. For $\alpha_H=0$,

$$b=\frac{R\ln10}{F\alpha_S},$$

which contains no temperature.

**Student:** Is the converse true? If I find the same $b$ at two temperatures, is $\alpha_H$ zero?

**Lecturer:** Under our premises, yes. Subtract the Conway equation at $T_2$ from that at $T_1$:

$$\frac{R\ln10}{F}\left(\frac1{b_1}-\frac1{b_2}\right)=\alpha_H\left(\frac1{T_1}-\frac1{T_2}\right).$$

If $b_1=b_2$ and $T_1\ne T_2$, then $\alpha_H=0$. The other limiting case is $\alpha_S=0$. Then $b=RT\ln10/(\alpha_HF)$ is proportional to $T$, which is the formula you learned.

**Student:** With $\alpha_H=0$, does the current itself stop depending on temperature?

**Lecturer:** No. $\Delta H_0$ and $\kappa(T)$ are still there. Changing the temperature shifts the line of $\log_{10}j$ against $\eta$ along the current axis and leaves its steepness alone.

## If the Conway plot is curved

**Student:** You assumed that $\alpha_H$ and $\alpha_S$ are constants. What if my plot bends?

**Lecturer:** Then drop that premise and keep the linearity in $\eta$. Write $\Delta G^\ddagger=G_0(T)-\alpha(T)F\eta$, with smooth functions $G_0$ and $\alpha$. From the thermodynamic relation,

$$\Delta S^\ddagger=-\frac{dG_0}{dT}+\frac{d\alpha}{dT}F\eta .$$

The coefficient of $F\eta$ is the local entropic part, $\alpha_S(T)=d\alpha/dT$. Next, $\Delta H^\ddagger=\Delta G^\ddagger+T\Delta S^\ddagger$ gives the local enthalpic part, $\alpha_H(T)=\alpha-T\,d\alpha/dT$. Now find the slope of the tangent to the Conway plot:

$$\frac{d(\alpha/T)}{d(1/T)}=-T^2\left(\frac1T\frac{d\alpha}{dT}-\frac{\alpha}{T^2}\right)=\alpha-T\frac{d\alpha}{dT}=\alpha_H(T).$$

**Student:** And the tangent meets the axis $1/T=0$ at $\alpha/T-\alpha_H(T)/T$, which is $d\alpha/dT$. That is $\alpha_S(T)$.

**Lecturer:** So a bent plot can be read tangent by tangent. The sum $\alpha=\alpha_H(T)+T\alpha_S(T)$ still holds at each temperature.

## A numerical illustration

**Student:** Let me try numbers for the platinum film in base.

**Lecturer:** We use a model electrode of that kind, with the constant-coefficient premises. Its two Tafel slopes are set for this exercise, so the results belong to the model and not to platinum. The table gives them with the Conway ordinate $y=R\ln10/(Fb)$ and with $\alpha=Ty$.

| $T$ (K) | $b$ (mV per decade) | $y$ ($\mathrm{K^{-1}}$) | $\alpha$ |
|---|---|---|---|
| 285 | 118 | 0.001682 | 0.479 |
| 335 | 124 | 0.001600 | 0.536 |

**Student:** The slope $b$ rises, but by less than in proportion to $T$. With $\alpha_S=0$ the second value would have been 139 mV per decade, and with $\alpha_H=0$ it would have stayed at 118. So both parts are present.

**Lecturer:** Now extract them from the line through the two points:

$$\alpha_H=\frac{y_1-y_2}{1/T_1-1/T_2},\qquad \alpha_S=y_1-\frac{\alpha_H}{T_1}.$$

**Student:** I get $\alpha_H$ = 0.155 and $\alpha_S$ = 0.00114 $\mathrm{K^{-1}}$. At 310 K this gives $T\alpha_S$ = 0.352 and $\alpha$ = 0.508, so the entropic part is the larger one. The Tafel slope there should be 121 mV per decade.

**Lecturer:** Stay at 310 K and raise the overpotential from 0.15 V to 0.35 V. What happens to $A$ and to $P$?

**Student:** $A$ falls by $\alpha_HF\,\Delta\eta$ = 3.00 kJ/mol. That multiplies the current by $\exp(\alpha_HF\,\Delta\eta/RT)$ = 3.20. The prefactor grows by $\exp(\alpha_SF\,\Delta\eta/R)$ = 14.0. Together the current grows by a factor of 44.7.

**Lecturer:** The Tafel slope must give the same factor, $10^{\Delta\eta/b}$ = 44.7, and it does. Had you taken $-\partial A/\partial(F\eta)$ for the whole transfer coefficient, you would have reported 0.155 instead of 0.508 and missed the growth of the prefactor.